\section*{Burt-Foreman discretisation of a strained valence-band quantum well}

\section{Definitions and conventions}

The layers are stacked along $z\parallel[001]$, the in-plane wavevector is $(k_x,0)$ unless stated otherwise, and $k_z=-i\,d/dz$. Energies are electron energies, so holes lie at the top of the spectrum. Put $C=\hbar^2/2m_0=0.0381$ eV\,nm$^2$. Each layer has constant Luttinger parameters $\gamma_1,\gamma_2,\gamma_3$, with
\begin{equation}
L=-(\gamma_1+4\gamma_2),\quad M=-(\gamma_1-2\gamma_2),\quad N=-6\gamma_3 .
\end{equation}
For the valence functions $X,Y,Z$, the diagonal kinetic terms are $C$ times
\begin{equation}
\begin{aligned}
H_{XX}&=k_xLk_x+k_zMk_z,\qquad H_{YY}=k_xMk_x+k_zMk_z,\\
H_{ZZ}&=k_xMk_x+k_zLk_z .
\end{aligned}
\end{equation}
In bulk the $XZ$ coupling is $CNk_xk_z$. In a well $N$ depends on $z$, and the coupling must be ordered:
\begin{equation}
H_{XZ}=C(k_xN_+k_z+k_zN_-k_x),\qquad H_{ZX}=C(k_zN_+k_x+k_xN_-k_z),
\label{order}
\end{equation}
with $N_++N_-=N$. Burt-Foreman (BF) ordering takes $N_-=M-1$; naive symmetrisation takes $N_+=N_-=N/2$. Both are Hermitian. The unsymmetrised form, $CN(z)k_xk_z$ in both places, is not.

The example has barriers $a$ with $\gamma=(7.0,2.1,2.9)$ and a well $b$ with $\gamma=(12.0,4.5,5.3)$:
\begin{center}
\begin{tabular}{lccccc}
 & $L$ & $M$ & $N$ & $N_-$ (BF) & $N_+$ (BF)\\
$a$ & $-15.4$ & $-2.8$ & $-17.4$ & $-3.8$ & $-13.6$\\
$b$ & $-30.0$ & $-3.0$ & $-31.8$ & $-4.0$ & $-27.8$
\end{tabular}
\end{center}

\section{One node by hand}

Take one element of length $h$ on each side of an interface, with $\psi=0$ at the outer ends. The single basis function $\varphi$ is a hat that equals 1 at the interface. Its slope is $1/h$ on the left and $-1/h$ on the right, so each element gives
\begin{equation}
\int\varphi'^2=\frac1h,\qquad \int\varphi^2=\frac h3,\qquad \int\varphi'\varphi=\pm\frac12 ,
\end{equation}
with the plus sign on the left.

An operator $k_z$ standing on the left is moved onto the test function:
\begin{equation}
\int\varphi^*(-if')=\int i\varphi'^*f=\int(k_z\varphi)^*f .
\label{parts}
\end{equation}
The boundary term vanishes because $\varphi=0$ at the ends. Hence $k_zN_-k_x$ contributes $+ik_xN_-\!\int\varphi'\varphi$ and $k_xN_+k_z$ contributes $-ik_xN_+\!\int\varphi\varphi'$. With $D=N_+-N_-$,
\begin{equation}
H_{XZ}=-\tfrac i2Ck_x(D_a-D_b)=\tfrac i2Ck_x(D_b-D_a),\qquad H_{ZX}=H_{XZ}^* .
\end{equation}
Symmetrisation has $D=0$ and no coupling here. BF has $D_a=-9.8$ and $D_b=-23.8$. The unsymmetrised form gives $\frac i2Ck_x(N_b-N_a)$ in both places; these equal imaginary numbers are not conjugates.

For $h=1$ nm and $k_x=0.5$ nm$^{-1}$, in units of $C$,
\begin{equation}
\begin{aligned}
H_{XX}&=-5.8-0.25\times45.4/3=-9.583,\\
H_{ZZ}&=-45.4-0.25\times5.8/3=-45.883,
\end{aligned}
\end{equation}
and $|H_{XZ}|=\frac12\times0.5\times14=3.5$ for BF. The overlap is $2h/3$, so the matrix eigenvalues are multiplied by $3/2$. The upper levels of the coupled $XZ$ pair are
\begin{equation}
\begin{aligned}
E_{\rm BF}&=\tfrac32C\left[-27.733+\sqrt{18.150^2+3.5^2}\right]=-0.529\ \text{eV},\\
E_{\rm sym}&=\tfrac32C(-9.583)=-0.548\ \text{eV}.
\end{aligned}
\end{equation}
In the unsymmetrised case the product of the off-diagonal elements is $(-3.6i)^2=-12.96$. The root becomes $\sqrt{18.150^2-12.96}$ and the level is $-0.568$ eV. It is real although the matrix is not Hermitian, so real eigenvalues do not establish Hermiticity.

The difference between the two Hermitian orderings holds in general:
\begin{equation}
H_{XZ}^{\rm BF}-H_{XZ}^{\rm sym}=\tfrac12Ck_x(Dk_z-k_zD)=\tfrac i2Ck_x\frac{dD}{dz},
\label{delta}
\end{equation}
because $k_z(D\psi)=Dk_z\psi-iD'\psi$. It is a delta term at each interface, of strength $133$ meV\,nm for the example at $k_x=0.5$ nm$^{-1}$. One node cannot reveal spurious states, since $X$ and $Z$ are forced to share one profile.

\section{Why the order is fixed}

Let a remote band $r$ have edge $E_r(z)$ and couple to the valence functions through operators linear in $\mathbf k$, with momentum matrix elements common to both materials. Neglect its own dispersion. Its amplitude is $(E-E_r)^{-1}$ times (coupling)$\,\psi$. Inserting this in the valence equations leaves the material function $(E-E_r)^{-1}$ between two factors of $k$, each belonging to the function on its own side.
\begin{itemize}
\item A $\Gamma_1$ state couples to $X$ through $k_x$ and to $Z$ through $k_z$. It gives $k_xFk_x$, $k_zFk_z$ and, in $XZ$, $k_xFk_z$.
\item The $\Gamma_{12}$ doublet couples through $k_x\mathbf v_X$ and $k_z\mathbf v_Z$, unit vectors with $\mathbf v_X\!\cdot\mathbf v_Z=-\frac12$. It adds $G$ to $L$ and $k_x(-G/2)k_z$ to $XZ$.
\item A remote $\Gamma_{15}$ function $Y'$ couples to $X$ through $k_z$ and to $Z$ through $k_x$. It gives $k_zH_1k_z$ in $XX$ and $k_zH_1k_x$ in $XZ$.
\end{itemize}
With the free-electron term, $L=1+F+G$ and $M=1+H_1$. Therefore $N_-=H_1=M-1$ and $N_+=F-G/2$. Remote $\Gamma_{25}$ states, which would change $N_-$, are dropped.

This was tested on a spinless 3 nm well, 0.5 eV deep for both $X$ and $Z$, at $k_x=1$ nm$^{-1}$. The remote bands were kept explicitly in a plane-wave basis, placed far away, with couplings scaled to preserve $L,M,N$. The highest valence level is 378.3 meV in this parent model, 378.4 meV with BF ordering and 454.8 meV with symmetrisation.

\section{The general algorithm}

Write the operator as $k_zA_2k_z+k_zA_L+A_Rk_z+A_0$. At $k_y=0$,
\begin{equation}
A_2=C\,\mathrm{diag}(M,M,L),\qquad A_0=Ck_x^2\,\mathrm{diag}(L,M,M)+W,
\end{equation}
and the nonzero elements of $A_L$ are $(A_L)_{XZ}=Ck_xN_-$ and $(A_L)_{ZX}=Ck_xN_+$, with $A_R=A_L^\dagger$. The matrix $W$ holds offset, strain and spin-orbit coupling. It contains no derivative and needs no ordering. Using (\ref{parts}), the weak form is
\begin{equation}
\int\left[(k_z\varphi)^\dagger A_2k_z\psi+(k_z\varphi)^\dagger A_L\psi+\varphi^\dagger A_Rk_z\psi+\varphi^\dagger A_0\psi\right]dz .
\end{equation}
Place a node on every interface. For linear functions on an element of length $h$, the element matrix is
\begin{equation}
\begin{aligned}
K_e={}&\frac1h\begin{pmatrix}1&-1\\-1&1\end{pmatrix}\!\otimes A_2+i\,d\otimes A_L-i\,d^T\!\otimes A_R\\
&+\frac h6\begin{pmatrix}2&1\\1&2\end{pmatrix}\!\otimes A_0,\qquad d=\frac12\begin{pmatrix}-1&-1\\1&1\end{pmatrix},
\end{aligned}
\end{equation}
where $d_{ij}=\int\varphi_i'\varphi_j$. The overlap matrix is the last term with $A_0$ replaced by the identity. Since $(i\,d\otimes A_L)^\dagger=-i\,d^T\!\otimes A_L^\dagger$, the matrix is Hermitian whenever $A_R=A_L^\dagger$. Add the element matrices, delete the end nodes and solve $Hc=EOc$. The two Hermitian orderings differ only in the numbers placed in $A_L$.

\section{What is continuous at an interface}

Define the flux vector $\Pi=A_2k_z\psi+A_L\psi$. The equation contains $k_z\Pi$ plus bounded terms, so integrating across an interface shows that $\Pi$ is continuous, as is $\psi$.

For the probability current, use $\partial_t(\psi^\dagger\psi)=(2/\hbar)\,\mathrm{Im}\,\psi^\dagger H\psi$ and
\begin{equation}
\psi^\dagger k_z\Pi=-i(\psi^\dagger\Pi)'+(k_z\psi)^\dagger\Pi .
\end{equation}
The last term contains $(k_z\psi)^\dagger A_2k_z\psi$, which is real, and $(k_z\psi)^\dagger A_L\psi$, whose conjugate is supplied by $\psi^\dagger A_Rk_z\psi$. Only the first term has an imaginary part, so
\begin{equation}
\partial_t(\psi^\dagger\psi)=-\partial_zj,\qquad j=\frac2\hbar\,\mathrm{Re}\,\psi^\dagger\Pi .
\end{equation}
The part of $j$ from $A_L$ is $\psi^\dagger(A_L+A_R)\psi/\hbar$, which contains only $N_++N_-=N$. Both Hermitian orderings thus have the same current expression and both conserve it. They disagree about the vector $\Pi$:
\begin{equation}
\Pi^{\rm BF}-\Pi^{\rm sym}=\tfrac12Ck_xD\,(-\psi_Z,\,0,\,\psi_X)^T .
\end{equation}
In the strained well below, at $k_x=0.5$ nm$^{-1}$, the symmetrised state has a jump in $\Pi^{\rm BF}$ of 63\% of the larger one-sided value. Each state's own flux jumps by 0.15\% on a 0.0625 nm mesh.

A scattering calculation separates the third ordering. A spinless heavy hole comes from the barrier at $E=-0.5$ eV and $k_x=0.5$ nm$^{-1}$ and meets a single interface where the band edge rises by 0.1 eV. The reflection probability is 0.007 for BF and 0.029 for symmetrisation, with $R+T=1$ in both. The unsymmetrised form gives $R+T=0.910$. Current conservation therefore rejects the unsymmetrised form but cannot choose between the other two.

\section{A bound on the Burt-Foreman levels}

Add the same constant $c$ to $N_-$ in every layer and subtract it from $N_+$. The quadratic form changes by a multiple of $\int(\psi_X^*\psi_Z)'dz=0$ and its conjugate, so no level moves. For BF choose $c=1$; then $N_-\to M$ and $N_+\to N-M$. The kinetic form divided by $C$ becomes
\begin{equation}
\begin{aligned}
\int\Big[&M|k_z\psi_X+k_x\psi_Z|^2+M\left(|k_z\psi_Y|^2+|k_x\psi_Y|^2\right)\\
&+L\left(|k_x\psi_X|^2+|k_z\psi_Z|^2\right)\\
&+2(N-M)\,\mathrm{Re}\,(k_x\psi_X)^*(k_z\psi_Z)\Big]dz .
\end{aligned}
\end{equation}
The first line is nonpositive if $\gamma_1\ge2\gamma_2$. The rest is nonpositive if $|N-M|\le|L|$. For positive $\gamma_2,\gamma_3$ the binding case is $6\gamma_3-\gamma_1+2\gamma_2\le\gamma_1+4\gamma_2$, that is,
\begin{equation}
3\gamma_3\le\gamma_1+\gamma_2 .
\label{cond}
\end{equation}
This has a bulk meaning. For $\mathbf k$ along $[101]$ and the combination $X-Z$ without spin-orbit coupling, the energy is $\frac12C(L+M-N)k^2=-C(\gamma_1+\gamma_2-3\gamma_3)k^2$, so (\ref{cond}) says that this hole band does not bend upwards.

When every layer meets these conditions, the kinetic form is nonpositive and $\langle W\rangle$ cannot exceed the highest local band edge. No BF level then lies above that edge. The finite-element functions are a subset of those allowed in the argument, so the bound also holds on a coarse mesh. For $k_y\ne0$ the terms $k_i\psi_i$ form a $3\times3$ block with diagonal $L$ and off-diagonal $N-M$. Its eigenvalue $L+2(N-M)$ adds the condition $12\gamma_3+8\gamma_2\ge\gamma_1$.

As a test, 40 random stacks of four 2.5 nm layers obeying all three conditions were solved with $W=0$, random in-plane directions and wavevectors of 1 to 2 nm$^{-1}$. The highest BF level was $-7$ meV. On the 0.25 nm mesh used, symmetrisation put a level above zero in 30 stacks; halving the mesh cannot lower this number, because the highest level is approached from below.

The proof needs a kinetic form of one sign. An explicit conduction band removes that premise, so nothing is claimed here for eight-band models.

\section{When symmetrisation creates interface states}

Consider one interface with $W=0$. Measure lengths in $1/k_x$ and use hole energies, so that $l=|L|$, $m=|M|$, $n=|N|$, $n_\pm=|N_\pm|$ are positive. On the right, try $\psi_X=e^{-qz}$, $\psi_Z=iw\,e^{-qz}$ at zero energy; then $k_z\to iq$ and
\begin{equation}
l-mq^2=nqw,\qquad (m-lq^2)w=-nq .
\end{equation}
Eliminating $w$ gives
\begin{equation}
lm\,q^4-(l^2+m^2-n^2)q^2+lm=0 .
\end{equation}
The two decaying roots obey $q_1q_2=1$, and their sum $s$ obeys $s^2=[(l+m)^2-n^2]/lm$, which is positive when (\ref{cond}) holds strictly.

Let $K$ map the interface values $(\psi_X,w)$ to minus their slopes; its eigenvectors are $(1,w_j)$ with eigenvalues $q_j$. Because $1/q_1=q_2$, $w_1=(lq_2-mq_1)/n$ and $w_2=(lq_1-mq_2)/n$. Hence
\begin{equation}
\begin{aligned}
K_{12}&=\frac{q_1-q_2}{w_1-w_2}=-\frac n{l+m},& K_{11}&=q_1-K_{12}w_1=\frac{ls}{l+m},\\
K_{22}&=\frac{q_1w_1-q_2w_2}{w_1-w_2}=\frac{ms}{l+m},& K_{21}&=\frac n{l+m},
\end{aligned}
\end{equation}
the last from $\det K=q_1q_2=1$. Integrating by parts, the energy form of the half-space equals $-i\psi^\dagger\Pi$ at the interface. In terms of $(\psi_X,w)$ this is a matrix with diagonal elements $mK_{11}=lK_{22}=g$ and off-diagonal elements $mK_{12}+n_-=lK_{21}-n_+=-(n_+-nl/(l+m))=o$, where
\begin{equation}
g=\frac{\sqrt{lm[(l+m)^2-n^2]}}{l+m},\qquad o=n_--\frac{mn}{l+m}.
\end{equation}
Reflection in $z$ reverses $o$ for the left half-space. The sum of the two matrices has lower eigenvalue $g_a+g_b-|o_a-o_b|$.

If this is negative, the matching pair of decaying functions has negative hole energy, so an electron level lies above both bulk edges. If it is positive, write any state as the zero-energy solution with the same interface values plus a remainder vanishing at the interface. The cross terms vanish. The remainder is zero at the interface, so in each half-space a constant can be moved between $N_-$ and $N_+$ separately without changing its energy; choosing $N_-=M$ there, the argument of the previous section shows that its hole energy is nonnegative. Both parts then have nonnegative hole energy, so no such level exists. The condition for a spurious branch is
\begin{equation}
|o_a-o_b|>g_a+g_b .
\label{thr}
\end{equation}
All kinetic terms scale as $k_x^2$, so the branch is $E=\Lambda Ck_x^2$ with $\Lambda>0$.

For symmetrisation in the example,
\begin{equation}
\begin{aligned}
o_a&=8.70-2.8\times17.4/18.2=6.02,\\
o_b&=15.90-3.0\times31.8/33.0=13.01,
\end{aligned}
\end{equation}
and $g_a+g_b=4.46$. The difference 6.99 exceeds it. For BF the difference is 0.014. If the well parameters are interpolated linearly from those of the barrier (0) to those of the well (1), the branch appears at 0.607. Below that contrast symmetrisation makes no growing branch at such an interface, but the delta term (\ref{delta}) is still missing. Matching at nonzero energy gives $\Lambda=1.158$, and finite elements for the single interface agree.

\section{The strained well}

The well is 5 nm wide, with 6 nm barriers. The in-plane strain is $\varepsilon=-2.5\%$, and $C_{12}/C_{11}=0.46$ gives $\varepsilon_{zz}=-2(0.46)\varepsilon=+2.30\%$. With shear potential $b=-1.8$ eV, the shifts $b(3\varepsilon_{ii}-\mathrm{tr}\,\varepsilon)$ are
\begin{equation}
\begin{aligned}
X,Y:&\ -1.8(-0.075+0.027)=+0.0864\ \text{eV},\\
Z:&\ -1.8(0.069+0.027)=-0.1728\ \text{eV}.
\end{aligned}
\end{equation}
An offset of 0.10 eV includes the hydrostatic shift.

Spin-orbit coupling is $(\Delta/3)\sum_jL_j\sigma_j$ with $(L_j)_{kl}=-i\epsilon_{jkl}$ and $\Delta=0.34$ eV. $L_y$ links $X$ and $Z$ without changing the eigenvalue of $\sigma_y$; $L_x$ and $L_z$ link them to $Y$ with a reversal. At $k_y=0$ the six bands therefore split into two blocks. In the block $(X\chi_+,Y\chi_-,Z\chi_+)$, with $\chi_\pm=(1,\pm i)/\sqrt2$, measured from the barrier edge,
\begin{equation}
W_{\rm so}=\frac\Delta3\left[\begin{pmatrix}0&-i&i\\i&0&1\\-i&1&0\end{pmatrix}-1\right].
\end{equation}
The vector $(1,i,0)$ is annihilated by $W_{\rm so}$, so the heavy-hole edge of the well is $100+86.4=186.4$ meV. The other two edges are 62.9 and $-289.3$ meV.

The highest levels in meV, extrapolated from two meshes, are listed below. The remaining mesh error is below 0.1 meV up to $k_x=1$ nm$^{-1}$. Beyond that the entries are too low, by up to about 1.5 meV for BF and by about 3, 2 and 10 meV for the symmetrised level at 2, 3 and 4 nm$^{-1}$ (the mesh is halved from 3 nm$^{-1}$ on):
\begin{center}
\begin{tabular}{rrr}
$k_x$ (nm$^{-1}$) & BF & symmetrised\\
0 & 160.9 & 160.9\\
0.2 & 146.8 & 145.4\\
0.5 & 97.4 & 98.0\\
1 & $-1.6$ & 29.5\\
2 & $-216.7$ & 87.6\\
3 & $-393.6$ & 298.9\\
4 & $-610.0$ & 596.4
\end{tabular}
\end{center}
The orderings agree at $k_x=0$, where $A_L=0$. Their difference changes sign between 0.2 and 0.5 nm$^{-1}$, so close agreement at one small wavevector says little about larger ones. The BF level at 1 nm$^{-1}$ is still confined to the well, since the barrier continuum there starts at $-80$ meV. The BF entries at 2, 3 and 4 nm$^{-1}$ lie below the top of the barrier continuum ($-209$, $-366$ and $-574$ meV) and are levels of the finite box: doubling the barrier thickness raises them by about 4, 18 and 24 meV.

The symmetrised level rises past the highest local edge at $k_x=2.52$ nm$^{-1}$. At 3 nm$^{-1}$ it has about 80\% of its weight within 0.5 nm of the interfaces, against 10\% for the BF state, which by then lies mostly in the barriers. Its slope against $Ck_x^2$ between 3 and 4 nm$^{-1}$ is 1.12 from the table and 1.15 after correcting for the mesh error, near the flat-band $\Lambda$.

At 0.5 nm$^{-1}$, BF meshes of 0.25, 0.125 and 0.0625 nm give 97.231, 97.323 and 97.347 meV. The successive changes fall by a factor 3.99, as expected for an error proportional to $h^2$. Matching bulk solutions with infinitely thick barriers of the same height gives 97.36 meV, and 98.00 meV for symmetrisation.

\section{Relation to a real well}

The parameters are rough values for InGaAs with about one third indium between GaAs barriers. The strain is large. Balancing the misfit force on a 60$^\circ$ dislocation against the line tension of two segments, with Burgers vector 0.4 nm and Poisson ratio 0.31, gives a critical thickness of about 7 nm, not far above the 5 nm well. At 300 K, the BF level has fallen by $k_BT=25.9$ meV at $k_x=0.28$ nm$^{-1}$, where symmetrisation errs by $-2$ meV relative to BF. The spurious crossing is at 0.23 of $2\pi/a$ for $a=0.565$ nm, where a quadratic valence model is itself doubtful; it matters when a calculation includes such wavevectors. A real conduction band is not infinitely remote: evaluating its folded contribution at the level's energy, with $E_p=24$ eV and gaps of 1.4 and 1.1 eV, moves the BF level at 0.5 nm$^{-1}$ by 0.4 meV, the net of $+0.6$ meV from the well and $-0.2$ meV from the barriers. As a test of sensitivity to $N_-$, enlarging $|N_-|$ in the well by 10\% at fixed $N$ moves it by $-0.1$ meV; the actual contribution of $\Gamma_{25}$ states, which reduces $|N_-|$ if they lie above the valence band, is not estimated. Graded interfaces, alloy disorder, inversion asymmetry and strain-dependent $\gamma$ are left out and not sized. The numerical output lists the remaining digits.

\section*{Calculated quantities}
\begin{verbatim}
INPUT (rough typical values)
barrier gamma1,2,3: 7.0 2.1 2.9 | well gamma1,2,3: 12.0 4.5 5.3
well width 5.0 nm, each barrier 6.0 nm, in-plane strain -2.5 %
C12/C11 0.46, shear potential b -1.8 eV, offset 0.1 eV
spin-orbit splitting 0.34 eV, hbar^2/2m0 = 0.03810 eV nm^2
barrier: L -15.4 M -2.8 N -17.4 BF N- -3.8 N+ -13.6 sym N/2 -8.70; g1+g2-3g3 0.40
well: L -30.0 M -3.0 N -31.8 BF N- -4.0 N+ -27.8 sym N/2 -15.90; g1+g2-3g3 0.60
strain along z 2.30 %, shear shift X,Y 86.4 meV, Z -172.8 meV
well edges from barrier edge (meV): -289.3 62.9 186.4
ORDER FROM PARENT MODEL (3 nm, 0.5 eV test well, no spin, kx = 1 /nm)
parent 378.34 meV, BF 378.37 meV, symmetrised 454.83 meV
HERMITICITY AND CURRENT (kx = 0.5 /nm)
Burt-Foreman: max |H-H^dagger| 0.0e+00 eV nm, R 0.0071, T 0.9929, R+T 1.000000
symmetrised: max |H-H^dagger| 0.0e+00 eV nm, R 0.0293, T 0.9707, R+T 1.000000
unsymmetrised: max |H-H^dagger| 2.7e-01 eV nm, R 0.0870, T 0.8232, R+T 0.910204
interface delta strength 133.3 meV nm
relative flux jump: BF state 0.0015, sym state own flux 0.0015, sym state BF flux 0.634
SPURIOUS STATES
40 random stacks: highest BF level -7.02 meV (edge 0), symmetrised above edge in 30
Burt-Foreman: |o_a-o_b| 0.014, g_a+g_b 4.461
symmetrised: |o_a-o_b| 6.986, g_a+g_b 4.461
threshold contrast (0 = barrier, 1 = well parameters): 0.607
growth rate Lambda: matching 1.1580, finite elements 1.1579, full well kx 3-4 /nm 1.116
HIGHEST LEVEL OF THE STRAINED WELL (meV from barrier edge)
kx 0.0 /nm: BF 160.93, sym 160.93, sym-BF 0.00
kx 0.2 /nm: BF 146.78, sym 145.36, sym-BF -1.42
kx 0.5 /nm: BF 97.35, sym 97.99, sym-BF 0.64
kx 1.0 /nm: BF -1.61, sym 29.45, sym-BF 31.06
kx 2.0 /nm: BF -216.70, sym 87.61, sym-BF 304.31
kx 3.0 /nm: BF -393.59, sym 298.91, sym-BF 692.50
kx 4.0 /nm: BF -609.97, sym 596.44, sym-BF 1206.41
mode matching at 0.5 /nm: BF 97.36, sym 98.00 meV
BF mesh 0.25, 0.125, 0.0625 nm (meV): 97.231 97.323 97.347 error ratio 3.99
weight within 0.5 nm of interfaces, kx 3 /nm: BF 0.105, sym 0.830
sym level passes highest edge at kx 2.52 /nm = 0.227 of 2pi/a (a = 0.565 nm)
NEGLECTED EFFECTS
300 K: kT 25.9 meV, thermal kx 0.280 /nm, sym-BF there -2.00 meV
folded conduction band (Ep 24.0 eV, gaps 1.4, 1.1 eV), shift at 0.5 /nm: 0.40 meV
N- of well 10 % larger in size, shift at 0.5 /nm: -0.10 meV
critical thickness, buried layer (Burgers 0.4 nm, Poisson 0.31): 6.9 nm
\end{verbatim}
